The amfX2C picture-change correction and its Hartree–Fock and Kohn–Sham energies

**1. What dimensions and symmetry allow**

A two-component calculation that transforms the one-electron Dirac operator but keeps the plain repulsion 1/r₁₂ between two-component spinors omits a piece of the electron interaction, the two-electron picture-change correction. Atomic units are used, with c the speed of light.

The Coulomb operator V does not mix large and small components, and the small component is of order p/c relative to the large one. The correction therefore starts at order c⁻² and, being linear in V, has the form c⁻² × (two momenta) × V. It must be Hermitian, a rotational scalar, of even parity, even under time reversal, and zero for constant V, because a constant potential measures the norm, which the transformation keeps. For one electron moving in a given potential V, such as the repulsion from the other electron held fixed, the candidates are ∇²V, σ·(∇V×p) and ∇V·p + p·∇V, and the last is odd under time reversal. Hence

ΔV = c⁻² [ α ∇²V + β σ·(∇V × p) ] + O(c⁻⁴)

with pure numbers α and β, found in part 8. For V = 1/r₁₂ the first term is a contact interaction and the second falls as r₁₂⁻², faster than V. The correction is therefore weighted towards regions of high density and momentum, the atomic cores, which suggests computing it for free atoms. For a spherical atom its mean-field matrix commutes with rotations and parity, so it is diagonal in κ and m and independent of m. The atomic mean-field exact two-component scheme (amfX2C) builds this matrix without expanding in c⁻².

**2. Four-component mean field**

The Hamiltonian is Dirac–Coulomb with the rest energy subtracted, electrons occupy positive-energy spinors, and the shells are Kramers-closed. The basis has n two-spinors χ_μ for the large component and σ·pχ_μ/2c for the small one. Let S, T and V be the overlap, kinetic and nuclear matrices over χ, and W_μν = ⟨σ·pχ_μ|V|σ·pχ_ν⟩. Because (σ·p)² = p², the small overlap is 2T/4c² = T/2c². The coupling cσ·p gives c·2T/2c = T, and the small diagonal V − 2c² gives W/4c² − 2c²·T/2c² = W/4c² − T:

S4 = [ S, 0 ; 0, T/2c² ],  h4 = [ V, T ; T, W/4c² − T ]

With coefficients C and occupations f the density matrix is D = C f C†, and

J[D]_ab = Σ_cd (ab|cd) D_dc,  K[D]_ab = Σ_cd (ac|db) D_cd,  G = J − aK

where (ab|cd) vanishes unless a and b belong to the same component, and likewise c and d. Hartree–Fock (HF) has a = 1 and no E_xc; Kohn–Sham (KS) has 0 ≤ a < 1 and a functional E_xc[ρ]. The energy is

E4[D] = Tr h4 D + ½ Tr G4[D] D + E_xc[ρ4[D]],  ρ4 = ρ_LL + ρ_SS

G is linear in D, and (ab|cd) = (cd|ab) makes it symmetric. For exchange, Tr K[A]B = Σ (ac|db) A_cd B_ba = Σ (db|ac) B_ba A_cd = Tr K[B]A, and the same relabelling works for J. So Tr G[A]B = Tr G[B]A, and the variation of ½Tr G[D]D is ½Tr G[δ]D + ½Tr G[D]δ = Tr G[D]δ. With V4 the matrix of v_xc = δE_xc/δρ,

δE4 = Tr F4 δ,  F4 = h4 + G4[D] + V4[D]

The suffix 2 marks the same objects evaluated with the large basis alone: G2 uses the integrals (LL|LL), and ρ2[D](r) = Σ D_μν χ_ν†(r)χ_μ(r) defines V2.

**3. Decoupling the converged atom**

Let F4 be the converged Fock matrix of a free atom, F4 C₊ = S4 C₊ ε, where C₊ = [C_L ; C_S] holds all n positive-energy solutions, occupied and virtual. Assume C_L is invertible and define

X = C_S C_L⁻¹,  S̃ = S + X†(T/2c²)X

Every positive-energy vector is [1 ; X] times its large part, and S̃ is the metric in that parametrisation. With A = S^(−1/2) S̃ S^(−1/2), set

R = S^(−1/2) A^(−1/2) S^(1/2),  U = [ R ; XR ]

Then U†S4U = R†S̃R = S^(1/2) A^(−1/2) · S^(−1/2) S̃ S^(−1/2) · A^(−1/2) S^(1/2) = S^(1/2) A^(−1/2) A A^(−1/2) S^(1/2) = S. The 2n×n matrix U maps two-component coefficients with the ordinary metric S onto the positive-energy space. Put c̃ = R⁻¹C_L, so that C₊ = U c̃. Multiplying the eigenvalue equation from the left by U† gives

(U†F4U) c̃ = S c̃ ε  (1)

which has all n positive-energy eigenvalues of F4. Operators transform as U†(…)U. The density transforms the other way. The occupied spinors lie in the positive-energy space, so

D4 = C₊ f C₊† = U D̃ U†,  D̃ = c̃ f c̃†  (2)

To extract D̃ from D4, multiply (2) by U†S4 on the left and S4U on the right: U†S4D4S4U = S D̃ S, hence D̃ = S⁻¹U†S4 D4 S4 U S⁻¹. The short form U†D4U is the special case in which both S and S4 are unit matrices; orthonormal χ alone are not enough, because the small-component metric is then still T/2c².

**4. The picture-change functional and its derivative**

Hold U fixed and let D be any two-component density matrix. Cyclic invariance of the trace gives Tr h4 UDU† = Tr h̃D with h̃ = U†h4U. Write E2e,4 and E2e,2 for the two-electron parts ½Tr GD + E_xc in the two pictures. Adding and subtracting E2e,2[D],

E4[UDU†] = Tr h̃D + E2e,2[D] + Δ[D]  (3)

Δ[D] = E2e,4[UDU†] − E2e,2[D]  (4)

The first two terms of (3) are what a two-component code with untransformed integrals evaluates, and Δ is what it misses. Under D → D + δ the argument of E2e,4 changes by UδU†, and Tr Y UδU† = Tr U†YU δ for any Y. With the variation found in part 2,

δΔ = Tr{ U†(G4 + V4)[UDU†]U − (G2 + V2)[D] } δ

At D = D̃, equation (2) turns UDU† into the converged D4, and the braces become the amfX2C correction:

ΔF = ΔG + ΔV,  ΔG = U†G4[D4]U − G2[D̃],  ΔV = U†V4[D4]U − V2[D̃]  (5)

ΔF is the transformed four-component two-electron Fock matrix minus the untransformed two-component one at the corresponding density. Obtaining it needs matrix transformations and one further Fock build, with no transformation of four-index integrals. ΔV contains two effects, seen by inserting the large-basis matrix of v_xc[ρ4]: the picture change of a fixed potential, U†V4U − ⟨χ|v_xc[ρ4]|χ⟩, and the change of potential ⟨χ|v_xc[ρ4] − v_xc[ρ2]|χ⟩. The second arises because ρ4[UD̃U†] and ρ2[D̃] are different functions of r, although Tr S4D4 = Tr S D̃ gives them the same electron number.

**5. The reference atom is a fixed point**

Define the amfX2C Fock matrix with ΔF frozen,

F_amf[D] = h̃ + ΔF + (G2 + V2)[D]  (6)

At D = D̃ the last term cancels the subtracted terms of (5):

F_amf[D̃] = U†h4U + U†(G4 + V4)[D4]U = U†F4U

By (1) its eigenvectors are c̃, and with the occupations f they rebuild D̃. So D̃ is self-consistent for (6), and its eigenvalues are the positive-energy four-component ones in the same basis. The cancellation requires one U, that of the converged F4, in h̃, ΔF and D̃ alike. A U taken from h4 alone spans the positive-energy space of h4, which need not contain the occupied spinors of F4, and (2) then fails. The argument shows that D̃ is a solution of (6); it does not show that it is the sole one.

**6. The energy correction**

A code that adds ΔF to its one-electron matrix reports

E_naive[D] = Tr (h̃ + ΔF)D + E2e,2[D]

Comparison with (3) at D̃ gives E_naive − E4 = Tr ΔF D̃ − Δ[D̃]. The required value ΔE ≡ Δ[D̃] follows from (4), using ½Tr G4 D4 = ½Tr G4 UD̃U† = ½Tr U†G4U D̃:

ΔE = ½ Tr ΔG D̃ + ΔE_xc,  ΔE_xc = E_xc[ρ4[D4]] − E_xc[ρ2[D̃]]  (7)

For HF, ΔV and ΔE_xc are absent. Then ΔE = ½Tr ΔF D̃, E_naive counts the correction twice, and the matrix ΔF suffices to repair it. The factor ½ reflects homogeneity: if E[λD] = λᵏE[D], differentiating at λ = 1 gives Tr (∂E/∂D)D = kE, and k = 2 for Coulomb and HF exchange. E_xc does not have k = 2. Slater exchange, proportional to ∫ρ^(4/3), has k = 4/3 in both pictures, so

ΔE_x = ¾ Tr U†V4U D̃ − ¾ Tr V2 D̃ = ¾ Tr ΔV D̃

and the VWN5 correlation term is not a power of ρ at all. For KS the scalar ΔE_xc is therefore stored with the matrices ΔG and ΔV. Nothing in (3) to (7) uses more than differentiability of E_xc, so gradient-corrected and hybrid functionals obey the same formulas; the numbers below cover HF and the local density approximation (LDA).

**7. Away from the reference density**

Equation (7) fixes the energy at D̃ and leaves open how to continue it to another density D = D̃ + δ. With E0[D] = Tr h̃D + E2e,2[D], two continuations agree at δ = 0:

E_lin[D] = E0[D] + ΔE + Tr ΔF δ  (8)

E_cur[D] = E0[D] + ½ Tr ΔG D + ΔE_xc  (9)

The first is the Taylor expansion of Δ to first order, equal to E_naive plus the constant ΔE − Tr ΔF D̃. The second inserts the current density in the half-trace of (7). Their difference, with D = D̃ + δ in (9) and (7) in (8), is

E_lin − E_cur = ½Tr ΔG D̃ + Tr (ΔG + ΔV)δ − ½Tr ΔG (D̃ + δ) = Tr Mδ,  M = ½ΔG + ΔV  (10)

Accuracy at fixed U. By construction E4[UDU†] − E_lin = Δ[D] − ΔE − Tr ΔF δ = O(δ²). For HF the remainder is explicit. Let Γ[D] = U†G4[UDU†]U − G2[D], a linear symmetric map with Γ[D̃] = ΔG. Then Δ[D] = ½Tr Γ[D]D = ΔE + Tr ΔG δ + ½Tr Γ[δ]δ, and the remainder is ½Tr Γ[δ]δ with no higher terms. Adding (10),

E4[UDU†] − E_cur = Tr Mδ + O(δ²)

so E_cur has a first-order error. In HF, M = ½ΔF: E_cur captures half of the first-order change of the correction.

Stationarity. Rotate an occupied spinor o into a virtual one v, o → o cos θ + v sin θ. Then dD/dθ = v o† + o v† at θ = 0, and a functional with derivative matrix F has dE/dθ = 2Re o†Fv. The derivative of (8) is h̃ + G2 + V2 + ΔF = F_amf, and at a solution of (6) o†F_amf v = ε_v o†Sv = 0. E_lin is therefore stationary there. By (10) the derivative of (9) is F_amf − M, so

dE_cur/dθ = −2 Re o†Mv  (11)

which is not zero in general.

The frozen U. When the density changes, the positive-energy space of F4 changes too. An order estimate shows that this is a smaller effect. To leading order positive-energy states are (1, σ·p/2c) and negative-energy states (−σ·p/2c, 1) acting on two-spinors, so a potential change δv couples them through [δv, σ·p]/2c. The gap is about 2c², and E4 is stationary, so the energy changes by a squared coupling over the gap, O(δ²c⁻⁴), against O(δ²c⁻²) for the remainder above.

**8. Content at order c⁻²**

In a complete basis the lower Dirac equation, cσ·pψ_L + (V − 2c² − ε)ψ_S = 0, gives ψ_S = (σ·p/2c)ψ_L to leading order. The renormalisation is (1 + p²/4c²)^(−1/2) = 1 − p²/8c² + …, so a local potential transforms as

Ṽ − V = (σ·p V σ·p)/4c² − (p²V + Vp²)/8c²

The identity σ_iσ_j = δ_ij + iε_ijk σ_k splits the first term. Its antisymmetric part is iε_ijk σ_k p_i V p_j = iε_ijk σ_k [(−i∂_iV)p_j + V p_i p_j] = σ·(∇V×p), since ε_ijk p_i p_j = 0. The scalar parts combine into a double commutator, Σ_i [p_i,[p_i,V]] = p²V − 2p·Vp + Vp² = −∇²V. Therefore

Ṽ − V = ∇²V/8c² + σ·(∇V×p)/4c²  (12)

so α = 1/8 and β = 1/4. For V = 1/r₁₂ acting on electron 1, ∇₁²V = −4πδ(r₁₂) and ∇₁V = −r₁₂/r₁₂³ with the vector r₁₂ = r₁ − r₂. Each electron contributes −(π/2c²)δ, and the pair operator is

Δg = −(π/c²) δ(r₁₂) − [σ₁·(r₁₂×p₁) + σ₂·(r₂₁×p₂)] / (4c² r₁₂³)

the two-electron Darwin and spin–own-orbit terms. Take a determinant of doubly occupied spatial orbitals. It is a spin singlet, and the spin–orbit term, a vector in spin space, has zero expectation value; in the Coulomb part alone it vanishes through the spin trace over each doubly occupied orbital. The contact term gives, with spin densities ρ/2,

ΔE_J = ½(−π/c²)∫ρ² = −(π/2c²)∫ρ²

ΔE_K = −½(−π/c²)·2∫(ρ/2)² = +(π/4c²)∫ρ²

ΔE_HF = −(π/4c²)∫ρ²  (13)

The correction is negative: for such shells, at this order, the untransformed repulsion is too large. For a spherical potential the second term of (12) is (V′/r)σ·L/4c². The nucleus has V′ = +Z/r², and the Hartree potential has V′ = −N(r)/r² by Gauss's law, with N(r) the electrons inside r. The Hartree part of ΔF therefore screens the nuclear spin–orbit coupling. As c → ∞, U → [1 ; 1] in this basis, the small-component integrals carry vanishing factors (2c)⁻², and ΔF and ΔE go to zero.

**9. Molecules**

Let the molecular basis be the union of atomic bases. Each atom K supplies (G4+V4)_K, ΔF_K, D̃_K and ΔE_K. The molecular U is built as in part 3 from h4 + ⊕_K (G4+V4)_K, with ⊕ placing atomic matrices in diagonal blocks, and

h_amf = U†h4U + ⊕_K ΔF_K

E_lin = Tr h_amf D + E2e,2[D] + Σ_K ( ΔE_K − Tr ΔF_K D̃_K )

E_cur generalises in the same way, with ⊕ΔG_K and ΣΔE_xc,K. This is an approximation. It neglects the second-order remainder in D − ⊕D̃_K, the difference between the molecular and atomic U, all two-electron picture-change integrals with more than one centre and, for KS, the fact that E_xc and v_xc of overlapping atomic densities are not sums of atomic terms.

One neglected term is long-ranged. Put a nucleus B of charge Z at distance R along z from atom A and expand its potential near A:

V_B = −Z/R − Z z/R² − …

The picture change of V_B in the AA block is U†V_B,4U − V_B,LL. The constant gives −(Z/R)(U†S4U − S) = 0. For the linear term (12) gives no Darwin part and the spin–orbit part −(Z/4c²R²) σ·(ẑ×p). This term is kept in U†h4U. The electrons of a neutral spherical atom B create +Z/|r − R| outside their cloud, and their picture change would cancel it, but it is a two-centre integral absent from ⊕ΔF_K. An uncompensated term of order Z/c²R² remains on A. The extended scheme, eamfX2C, evaluates (5) in the full molecular basis with the superposed atomic densities, which includes that integral.

Two further conditions apply. An open-shell atom needs a chosen spherical reference, and ΔF depends on the choice. A strongly changed core density makes δ large where Γ is largest, and the remainder of (8) is then not small.

**10. Worked example: carbon**

The system is C (Z = 6, point nucleus) in the spherical configuration 1s²2s²2p₁/₂², with occupations fixed per κ. It is a single jj determinant and not the ³P ground term. The basis is uncontracted, with ten s exponents 0.12×3.3ᵏ and five p exponents 0.1×3.2ᵏ bohr⁻², so n = 50, and c = 137.035999. The methods are HF and LDA (Slater plus VWN5). The four-component result in this basis is the reference. It omits Gaunt, Breit and QED terms, finite nuclear size and, for HF, correlation, and it is not converged to the basis limit. In an even-tempered 22s15p basis the total energies are about 7 mEh lower, the atomic ΔE moves by about 0.001 mEh, the E_cur errors of the ion by up to 1 μEh (96.4 to 97.3 for HF, 13.3 to 13.1 for LDA), the HF remainder from 0.049 to 0.056 μEh, and the off-atom element by 0.5 %. Many digits are quoted because schemes are compared in one basis. The comparison scheme, 1eX2C, takes U from h4 and sets ΔF = 0. The numerical output that follows is that of the main 10s5p run. The 22s15p values, the nonrelativistic ∫ρ², the direct 2s term −⟨ΔF⟩ and the basis contribution to the Darwin limit come from separate calculations and are not listed there.

Reference atom. A two-component SCF with (6), started from the core guess, was tested against the four-component SCF. All 50 levels agree within 10⁻⁷(1 + |ε|) Eh, and both (8) and (9) agree with E4 within 10⁻⁸ Eh: −37.65051343 Eh for HF and −37.43577696 Eh for LDA. The four-component G was itself tested against an independent direct build of J and K.

For HF, Tr ΔF D̃ = −2.30581 mEh, and half of it is ΔE = −1.15291 mEh. E_naive lies below E4 by the other half, 1.15291 mEh. For LDA, (7) reads

ΔE = −2.44539 + 1.17018 = −1.27521 mEh

E_naive − E4 = −3.33495 + 1.27521 = −2.05974 mEh

The HF half-trace rule applied to ΔV would give 1.55583/2 = 0.77792 mEh in place of 1.17018 mEh, an error of −0.39227 mEh. The actual ratio is 1.17018/1.55583 = 0.752, and for Slater exchange alone it is 0.750000, as part 6 requires. ΔE_xc comes from a density difference of ∫|ρ4 − ρ2| = 9.9×10⁻⁴ electrons out of six.

By (3), dropping Δ raises the energy by −ΔE at fixed density and U. The 1eX2C errors relative to E4 are +1.15274 mEh (HF) and +1.27507 mEh (LDA), within 0.0002 mEh of −ΔE. The residue comes from relaxation of the density and from the different U, which were not separated.

Levels. In HF the 1eX2C 1s level lies −11.3526870 + 11.3538654 = 1.178 mEh above the four-component one and 2s lies 0.092 mEh above, while 2p₁/₂ lies 0.077 mEh below. These signs are the ones (12) suggests: a missing attractive contact term for s, and unscreened spin–orbit coupling with σ·L = −2 for p₁/₂. The direct term −⟨ΔF⟩ gives nearly the whole shift for 1s and 2p₁/₂; for 2s it gives 0.048 mEh, about half, and the rest comes from self-consistency. In LDA the occupied 2p₁/₂ and empty 2p₃/₂ levels see the same local potential, so their gap is a spin–orbit splitting. It is 66.79 cm⁻¹ in the four-component and amfX2C calculations and 86.55 cm⁻¹ in 1eX2C, too large by 19.76 cm⁻¹, or 30 % of the four-component value. The splitting is sensitive to tight p functions: in the 22s15p basis the values are 71.6 and 91.5 cm⁻¹, an excess of 19.9 cm⁻¹ or 28 %.

Transfer to C²⁺. The neutral-atom U, ΔF and ΔE were used for 1s²2s², which changes the density without changing the nucleus. Let δ be the ion's amfX2C density minus D̃. A central finite difference of Δ[D̃ + tδ] from the definition (4) matches Tr ΔF δ: −192.84 μEh (HF) and −117.11 μEh (LDA). The remainder of E_lin grows by a factor 4.003 from t = 0.02 to 0.04 in both methods, tested against 4. The slope of the error of E_cur matches Tr Mδ, −96.42 μEh (HF, half of Tr ΔF δ) and −20.47 μEh (LDA). For a 2s→3s rotation at the ion's solution, the finite-difference gradient of E_lin is below 10⁻⁹ Eh/rad in magnitude, while that of E_cur equals (11): −3.2×10⁻⁵ (HF) and −2.4×10⁻⁵ Eh/rad (LDA).

Errors of the ion's total energy relative to its own four-component SCF, in μEh:

HF: E_lin −0.05, E_cur +96.37, 1eX2C +1345.56

LDA: E_lin −7.14, E_cur +13.33, 1eX2C +1385.05

Equation (10) links the first two columns: −0.05 + 96.42 = 96.37 and −7.14 + 20.47 = 13.33. For HF the remainder is purely quadratic, so its value at t = 1 is 1.968×10⁻¹¹/0.02² = 0.049 μEh, and E_lin lies below E4[UDU†] by that amount. This accounts for the observed −0.05 μEh and leaves at most about 0.01 μEh for two effects taken together, which were not separated: the frozen U, and the fact that D solves (6), whose Fock matrix differs from U†F4[UDU†]U by Γ[δ] = O(δc⁻²). Both are O(δ²c⁻⁴) in the energy. For LDA the same extrapolation gives 2.685×10⁻⁹/0.02² = 6.7 μEh against 7.14 μEh, and terms beyond second order are present because E_xc is not quadratic. The HF remainder is more than a hundred times smaller than the LDA one. The 2p₁/₂ pair alone does not explain this: for a closed j = ½ pair, exchange removes exactly half of the Coulomb part of ½Tr Γ[δ]δ and leaves the other half. The relaxation of the s shells, which δ also contains, cancels nearly all of what is left. The HF figure is therefore accidental and not to be read as typical.

The neutral atom is reproduced by both amfX2C energies, so the first two columns are also the errors of the double ionization energy, which is 1.2310449 Eh = 33.498 eV (HF) and 1.2944211 Eh = 35.223 eV (LDA) at the four-component level in this basis (33.53 and 35.26 eV in the 22s15p basis). For 1eX2C the error is 1345.56 − 1152.74 = 192.82 μEh (HF) and 1385.05 − 1275.07 = 109.98 μEh (LDA). By (3) it should be close to −(Δ[D̃+δ] − Δ[D̃]), that is −Tr ΔF δ less the remainder at t = 1. That remainder was not computed directly; taking for it the magnitude of the E_lin error gives 192.84 − 0.05 = 192.79 and 117.11 − 7.14 = 109.97 μEh. In HF, E_cur removes half of the 1eX2C error in this energy difference, and E_lin removes all but 0.05 μEh.

Darwin limit. C²⁺ with its own correction has closed s shells, so (13) applies. With ∫ρ² = 32.3341 bohr⁻³,

−π × 32.3341 / (4 × 137.036²) = −1.35232 mEh

against ΔE = −1.34571 mEh from (7), and −2.70465 against −2.69145 mEh for the Coulomb part. Each pair differs by 0.5 % of the Darwin value, inside the 3 % tested. Doubling c reduces ΔE by 3.9984. If ΔE ∝ c⁻²(1 + b) with b ∝ c⁻², the ratio is 4(1 + ¾b), so b ≈ −0.0005, too small to explain 0.5 %. The main source is ∫ρ², which is taken from the relativistic density and lies 0.44 %, about 2.3(Z/c)², above the nonrelativistic value 32.1926 bohr⁻³ in the same basis. This shift and b together make up the 0.5 %. The incompleteness of the basis, which (12) ignores, contributes about 10⁻⁵.

Off-atom term. For a charge Z = 6 at distance R, the picture change of its potential was evaluated between the HF 2s and 2p₁/₂ spinors. U commutes with rotations and parity, two j = ½ states couple through ranks 0 and 1, and their opposite parity leaves the dipole, so the element must scale as R⁻² once R lies outside the atom. It is 2.7722×10⁻⁷ Eh at 10 bohr and 6.9304×10⁻⁸ Eh at 20 bohr, a ratio of 4.0000. At both distances the atom's electrons give R times their potential equal to 6.000000, the Gauss value that would cancel the nuclear term of a neutral neighbour. At 10 bohr the uncompensated element is about 280 times smaller than the 0.077 mEh shift of the 2p₁/₂ level, and it decays as a power of R.

Computed values

```
c = 137.035999 au, Z = 6, 1 Eh = 27.2114 eV = 219474.63 cm-1
exponents s: 0.12*3.3^k (10), p: 0.1*3.2^k (5) bohr^-2; 2c dimension 50
HF C: E(4c) = -37.65051343 Eh, E(amf) = -37.65051343 Eh
HF C: E(1eX2C)-E(4c) = 1.15274 mEh
HF C: Tr dG Dt/2 = -1.15291, dExc = 0.00000, dE = -1.15291 mEh
HF C: Tr dV Dt = 0.00000, Tr dF Dt = -2.30581 mEh
HF C: uncorrected E(amf)-E(4c) = -1.15291 mEh
HF eps 1s: 4c -11.3538654, amf -11.3538654, 1eX2C -11.3526870 Eh
HF eps 2s: 4c -0.7173909, amf -0.7173909, 1eX2C -0.7172985 Eh
HF eps 2p1/2: 4c -0.3894567, amf -0.3894567, 1eX2C -0.3895337 Eh
HF slope: finite diff -1.92841e-04, Tr dF delta -1.92841e-04 Eh
HF E_lin error t=0.02 1.968e-11 Eh, ratio(0.04/0.02) 4.003
HF E_cur error slope -9.6421e-05, Tr M delta -9.6421e-05 Eh
HF C2+ gradient: E_lin -3.6e-11, E_cur -3.205e-05, -2Re M_ov -3.205e-05 Eh/rad
HF C2+: E(4c) = -36.41946851 Eh
HF C2+ error: lin -0.05, cur 96.37, 1eX2C 1345.56 uEh
HF double ionization 4c = 1.2310449 Eh = 33.4984 eV
HF   1eX2C error = 192.82 uEh
LDA C: E(4c) = -37.43577696 Eh, E(amf) = -37.43577696 Eh
LDA C: E(1eX2C)-E(4c) = 1.27507 mEh
LDA C: Tr dG Dt/2 = -2.44539, dExc = 1.17018, dE = -1.27521 mEh
LDA C: Tr dV Dt = 1.55583, Tr dF Dt = -3.33495 mEh
LDA C: uncorrected E(amf)-E(4c) = -2.05974 mEh
LDA eps 1s: 4c -9.9519615, amf -9.9519615, 1eX2C -9.9505303 Eh
LDA eps 2s: 4c -0.5003794, amf -0.5003794, 1eX2C -0.5003121 Eh
LDA eps 2p1/2: 4c -0.1974547, amf -0.1974547, 1eX2C -0.1974897 Eh
LDA 2p splitting: 4c 66.79, amf 66.79, 1eX2C 86.55 cm-1
LDA error of the HF half-trace rule = -0.39227 mEh
Slater: dEx = 1.15591 mEh, dEx/Tr dVx Dt = 0.750000
LDA int|rho4-rho2| = 9.875e-04 electrons
LDA slope: finite diff -1.17108e-04, Tr dF delta -1.17108e-04 Eh
LDA E_lin error t=0.02 2.685e-09 Eh, ratio(0.04/0.02) 4.003
LDA E_cur error slope -2.0466e-05, Tr M delta -2.0466e-05 Eh
LDA C2+ gradient: E_lin 6.4e-10, E_cur -2.394e-05, -2Re M_ov -2.394e-05 Eh/rad
LDA C2+: E(4c) = -36.14135589 Eh
LDA C2+ error: lin -7.14, cur 13.33, 1eX2C 1385.05 uEh
LDA double ionization 4c = 1.2944211 Eh = 35.2230 eV
LDA   1eX2C error = 109.98 uEh
HF C2+: int rho^2 = 32.3341 bohr^-3
HF C2+: dE = -1.34571 mEh, Darwin = -1.35232 mEh
HF C2+: dE_J = -2.69145 mEh, Darwin J = -2.70465 mEh
HF C2+: dE(c)/dE(2c) = 3.9984
R = 10 bohr: off-atom term 2.7722e-07 Eh, R*V_electrons = 6.000000 au
R = 20 bohr: off-atom term 6.9304e-08 Eh, R*V_electrons = 6.000000 au
off-atom ratio (10/20 bohr) = 4.0000
```
